# Hyperbolic Plasma Profile in an IGBT Drift Layer at High Injection

In the conducting state, the lightly doped drift layer of an insulated-gate bipolar transistor (IGBT) holds electrons and holes at nearly equal densities, far above the doping. Let the layer occupy $0<x<W$, with the p-type collector at $x=0$ and the emitter cell, which contains the channel and the p-type body, at $x=W$. If the plasma density is $p_C$ at the collector edge and $p_E$ at the emitter edge, then in steady state

$$
p(x)=\frac{p_C\sinh\frac{W-x}{L}+p_E\sinh\frac{x}{L}}{\sinh(W/L)},\qquad
L^2=D\tau,\qquad D=\frac{2\theta\mu_n\mu_p}{\mu_n+\mu_p}. \tag{1}
$$

Here $\tau$ is the high-level lifetime, $\mu_n$ and $\mu_p$ are the mobilities, and $\theta=kT$. At a given current the two edge densities are not free: the carrier balances at the two edges fix them, as shown below.

The algebra uses atomic units, of which only $e=1$ matters here, so a current density is also a particle flux. The total current $J=J_n+J_p$ is positive from collector to emitter. Holes then move towards $+x$ and electrons towards $-x$, and both contributions count as positive current. The model is one-dimensional, with constant mobilities and lifetime, nondegenerate carriers and local neutrality. Neutrality requires $n=p+N$ for donor density $N$; high-level injection means $N\ll p$, so that $n\approx p$ and $n'\approx p'$.

**Eliminating the field.** Each carrier feels the field $E$, the gradient of its own pressure, friction with the lattice, and friction with the other carrier. Describe the last by a mobility $\mu_{eh}$ acting on the relative velocity. For velocities $v_p$ and $v_n$,

$$
\frac{v_p}{\mu_p}=E-\theta\frac{p'}{p}-\frac{v_p-v_n}{\mu_{eh}},\qquad
\frac{v_n}{\mu_n}=-E-\theta\frac{p'}{p}+\frac{v_p-v_n}{\mu_{eh}} .
$$

The currents are $J_p=pv_p$ and $J_n=-pv_n$, so $p(v_p-v_n)=J$. Multiplying the first equation by $p$ and the second by $-p$ gives

$$
\frac{J_p}{\mu_p}=pE-\theta p'-\frac{J}{\mu_{eh}},\qquad
\frac{J_n}{\mu_n}=pE+\theta p'-\frac{J}{\mu_{eh}} . \tag{2}
$$

Subtraction removes both the field and the mutual friction:

$$
\frac{J_p}{\mu_p}-\frac{J_n}{\mu_n}=-2\theta p' .
$$

Insert $J_n=J-J_p$, multiply by $\mu_n\mu_p$, and divide by $\mu_n+\mu_p$. With $b=\mu_n/\mu_p$,

$$
J_p=\frac{J}{1+b}-Dp',\qquad J_n=\frac{bJ}{1+b}+Dp' . \tag{3}
$$

The first terms share the current in the ratio of the mobilities. The second terms are equal and opposite: they carry plasma down its gradient without net current. In this model, electron-hole friction changes the voltage but not the relation between current shares and gradient.

In steady state holes disappear at the rate $p/\tau$, so $J_p'=-p/\tau$, while $J'=0$. Differentiating (3) gives

$$
-Dp''=-\frac p\tau\quad\Longrightarrow\quad p''=\frac{p}{L^2} . \tag{4}
$$

The functions $\sinh[(W-x)/L]$ and $\sinh(x/L)$ both solve (4). The first vanishes at $W$, the second at $0$, so their coefficients follow directly from $p(0)=p_C$ and $p(W)=p_E$. This is (1).

For $W\ll L$ each hyperbolic sine may be replaced by its argument, and the profile becomes the straight line $p_C+(p_E-p_C)x/W$. For $W\gg L$ it becomes $p_Ce^{-x/L}+p_Ee^{-(W-x)/L}$: two separate clouds with a depleted middle.

**Current shares as boundary conditions.** One may instead specify the hole share $\gamma_C=J_p(0)/J$ at the collector and the electron share $\gamma_E=J_n(W)/J$ at the emitter. Equation (3) turns them into slopes,

$$
p'(0)=-\frac JD\left(\gamma_C-\frac1{1+b}\right),\qquad
p'(W)=\frac JD\left(\gamma_E-\frac b{1+b}\right).
$$

The solution $\cosh[(W-x)/L]$ has zero slope at $W$ and slope $-\sinh(W/L)/L$ at $0$. The solution $\cosh(x/L)$ has zero slope at $0$ and slope $\sinh(W/L)/L$ at $W$. Matching the slopes gives

$$
p=\frac{JL}{D\sinh(W/L)}\left[\left(\gamma_C-\frac1{1+b}\right)\cosh\frac{W-x}{L}
+\left(\gamma_E-\frac b{1+b}\right)\cosh\frac xL\right]. \tag{5}
$$

This is the same profile as (1) in other variables. Each hyperbolic cosine integrates to $L\sinh(W/L)$, so the stored carrier number per area is $P=J\tau(\gamma_C+\gamma_E-1)$. Integrating (1) instead, with $w=W/L$, gives

$$
P=L(p_C+p_E)\frac{\cosh w-1}{\sinh w}=L(p_C+p_E)\tanh\frac w2 .
$$

**Fixing the edge densities.** Two physical conditions are now needed. At the collector, electrons leave the plasma and recombine in the p-type region. At high injection take this loss as $J_n(0)=hp_C^2$, where $h>0$ lumps the collector and its buffer together. At the emitter, holes are collected by the body. Take $J_p(W)=sp_E$, where the effective velocity $s$ averages over the cell. Both laws are closure assumptions.

Differentiating (1) at the edges,

$$
p'(0)=\frac{p_E-p_C\cosh w}{L\sinh w},\qquad
p'(W)=\frac{p_E\cosh w-p_C}{L\sinh w}.
$$

Put these in (3), with $\kappa=D/L$. The two edge balances become

$$
hp_C^2+\kappa p_C\coth w-\frac{\kappa p_E}{\sinh w}=\frac{bJ}{1+b},
$$

$$
g\,p_E=\frac J{1+b}+\frac{\kappa p_C}{\sinh w},\qquad g=s+\kappa\coth w . \tag{6}
$$

Substituting $p_E$ from the second into the first leaves a quadratic, $hp_C^2+\ell p_C=S$, with

$$
\ell=\kappa\coth w-\frac{\kappa^2}{g\sinh^2w},\qquad
S=\frac{J}{1+b}\left(b+\frac{\kappa}{g\sinh w}\right).
$$

Since $S>0$ and $h>0$, the two roots have a negative product, so exactly one is positive:

$$
p_C=\frac{2S}{\ell+\sqrt{\ell^2+4hS}} . \tag{7}
$$

**When the plasma rises towards the emitter.** By (3), $p'(W)>0$ if and only if $J_p(W)/J<1/(1+b)$. The cell must extract a smaller hole share than drift alone would carry; diffusion then carries plasma back from the emitter. In terms of $r=p_E/p_C$, the slope formulas show that $p$ falls at the collector if $r<\cosh w$ and rises at the emitter if $r>1/\cosh w$. Between these limits there is an interior minimum.

To locate it, write $p=A\cosh(x/L)+B\sinh(x/L)$ with $A=p_C$ and $B=(p_E-p_C\cosh w)/\sinh w$. If $|B|<A$, which means $e^{-w}<r<e^w$, this equals $p_m\cosh[(x-x_m)/L]$. Comparing coefficients gives $\tanh(x_m/L)=-B/A$ and $p_m^2=A^2-B^2$, hence

$$
\tanh\frac{x_m}{L}=\frac{\cosh w-r}{\sinh w},\qquad
p_m=\frac{\sqrt{2p_Cp_E\cosh w-p_C^2-p_E^2}}{\sinh w}. \tag{8}
$$

If $r$ lies in this wider range but outside the narrower one, $x_m$ falls outside the layer, and $p_m$ is then a parameter rather than a density reached in the device.

**Plasma voltage.** Solve each part of (2) for its current and add them:

$$
J=(\mu_n+\mu_p)\left(pE-\frac J{\mu_{eh}}\right)+\theta(\mu_n-\mu_p)p' .
$$

Therefore

$$
E=\frac{J-\theta(\mu_n-\mu_p)p'}{(\mu_n+\mu_p)p}+\frac{J}{p\mu_{eh}} .
$$

Leave the friction term aside for now. The integral of $1/\cosh u$ is $\operatorname{gd}(u)=2\arctan\tanh(u/2)$, because the derivative of the latter is $1/[\cosh^2(u/2)+\sinh^2(u/2)]=1/\cosh u$. For $e^{-w}<r<e^w$ the voltage from collector edge to emitter edge is then

$$
V=\frac{JL}{(\mu_n+\mu_p)p_m}\left[\operatorname{gd}\frac{W-x_m}{L}+\operatorname{gd}\frac{x_m}{L}\right]
+\theta\,\frac{b-1}{b+1}\ln\frac{p_C}{p_E}. \tag{9}
$$

The first term is ohmic. The second, the Dember voltage, is the integral of the field needed to hold back the faster carrier in a density gradient.

If both edges lie many diffusion lengths from the minimum, each $\operatorname{gd}$ tends to $\pi/2$ and $p_m\approx2\sqrt{p_Cp_E}\,e^{-w/2}$. At fixed current and edge densities the ohmic term then grows as $Le^{W/2L}$, which is why a long layer needs a long lifetime. This growth holds only while $p_m\gg N$; once the minimum approaches the doping, the doping carries the current and (9) overestimates the voltage. In the example below, shortening the lifetime to 0.5 µs brings $p_m$ down to about $2N$, and (9) gives 2.6 V where the equations with doping give 1.9 V.

The opposite difficulty arises for an ideally extracting junction, $p_E=0$. Near the emitter edge $p\approx p_C(W-x)/(L\sinh w)$, so $\int dx/p$ diverges logarithmically. The assumption $p\gg N$ has already failed there, and a low-injection or depleted region must replace the end of the plasma.

**A silicon carbide example.** Take an n-channel 4H-SiC device of the 15 kV class at 300 K, with $W=140$ µm, $N=2\times10^{14}$ cm$^{-3}$, $\mu_n=900$ and $\mu_p=110$ cm$^2$/Vs, $\tau=5$ µs and a current density of 30 A/cm$^2$. The closure coefficients are chosen as $h=3\times10^{-14}$ cm$^4$/s and $s=500$ cm/s. In these units $J$ in the particle formulas is the current density divided by the elementary charge, $1.8725\times10^{20}$ cm$^{-2}$s$^{-1}$, and $\theta$ is 0.02585 V. Then

$$
D=\frac{2(0.02585)(900)(110)}{1010}=5.07\ \text{cm}^2/\text{s},\qquad
L=\sqrt{D\tau}=50.3\ \text{µm},\qquad w=2.781 .
$$

With $\ell=1004.18$ cm/s and $S=1.6854\times10^{20}$ cm$^{-2}$s$^{-1}$, (7) gives $p_C=6.01\times10^{16}$ cm$^{-3}$. Equation (6), with $\kappa=1006.78$ and $g=1514.54$ cm/s, then gives $p_E=1.84\times10^{16}$ cm$^{-3}$.

The ratio $r=0.307$ exceeds $1/\cosh w=0.123$, so the plasma has an interior minimum: $1.47\times10^{16}$ cm$^{-3}$ at 105 µm. The current shares agree with this: holes carry 4.9% of the current at the emitter, below the threshold $1/(1+b)=10.9\%$. At the collector they carry 42.2%. The difference between the two hole currents, 11.2 A/cm$^2$, is the recombination current that maintains the stored charge of 55.9 µC/cm$^2$.

The voltage follows from (9):

$$
V=0.0634\,(0.646+1.323)+0.0239=0.149\ \text{V}.
$$

Without modulation, electrons at the doping density would need $JW/(\mu_nN)=14.6$ V for the same current.

As a numerical test, the separate electron and hole equations were integrated with the same edge laws at $N=0$, without friction. The density agreed with (1) to a relative difference below $10^{-11}$, and the voltage was the same to the digits printed.

Raising $s$ to 5000 cm/s, with all other inputs fixed, raises the emitter hole share to 12.4%. This is above the threshold, and the computed profile falls all the way to the emitter. The collector density hardly changes, but $p_E$ drops to $4.6\times10^{15}$ cm$^{-3}$ and $V$ rises to 0.270 V. Here the emitter cell controls the plasma voltage much more strongly than it controls the collector density.

**Corrections to the plasma model.** With finite doping and no friction, neutrality gives $pE=[p/(2p+N)](J_p/\mu_p+J_n/\mu_n)$. The prefactor expands as $1/2-N/(4p)+\dots$, so the correction begins at first order in $N/p$. Numerically, with the collector loss written as $hp(p+N)$, the largest change in the profile is 0.78% of the local density, and halving $N$ halves the largest absolute error, with a deviation from exact halving of only about 0.2%. The space charge needed to support the calculated field is at most $5.5\times10^{-7}$ of the plasma density, which justifies neutrality inside the layer, though not in the junctions.

Several other effects are larger. A rough bimolecular coefficient of $10^{-12}$ cm$^3$/s and an Auger coefficient of $5\times10^{-31}$ cm$^6$/s together raise $V$ to 0.160 V. If $p\mu_{eh}$ is constant, friction adds $JW/(p\mu_{eh})$; the rough value $2\times10^{20}$ (V cm s)$^{-1}$ makes this 0.013 V. Lowering $\mu_n$ by a factor of 1.2, roughly the size of the mobility anisotropy, gives 0.162 V. The sign of this correction depends on the direction for which $\mu_n$ was measured: electrons in 4H-SiC are more mobile along the c axis, so for current along that axis a basal-plane value would have to be raised, which lowers $V$. Degeneracy, by contrast, is minor: it changes the ratio of diffusivity to mobility by about 0.1%. Coulomb correlation in the plasma acts more strongly on the same ratio: a Debye–Hückel estimate, itself rough at these densities, lowers it by about 6% near the minimum and 13% at the collector, and raises $V$ to about 0.153 V.

At 450 K, mobilities multiplied by 0.394 and a lifetime multiplied by 1.992 give $V=0.277$ V, with $J$, $h$ and $s$ held fixed. Those factors are rough assumptions, and the fixed edge coefficients are a further one.

The one-dimensional profile also averages over the cells. For isotropic mobilities, (4) becomes $\nabla^2p=p/L^2$, so a lateral ripple of period $a$ decays into the layer over $[(2\pi/a)^2+L^{-2}]^{-1/2}$. For $a=10$ µm this is 1.6 µm, short compared with the layer. The current crowding inside the cell itself remains hidden in $s$.

**Comparison with a real device.** The thickness, doping and current density are roughly typical of this voltage class. The lifetime of 5 µs presupposes good material, and $h$ and $s$ are chosen values, not measurements. Real cells break the assumption of a single extraction velocity; the tenfold change of $s$ above moves the plasma voltage by a factor of 1.8.

The plasma voltage is also a small part of the total. If the hole quasi-Fermi level is flat across the collector junction, the voltage without channel and contacts is $V+\theta\ln(p_Cp_E/n_i^2)$, where $n_i$ is the intrinsic density. This is the quasi-Fermi splitting at the collector, $2\theta\ln(p_C/n_i)$, plus the electron quasi-Fermi drop across the layer, $V+\theta\ln(p_E/p_C)$. For a gap of 3.2 eV and band densities of states near $2\times10^{19}$ cm$^{-3}$ it is about 3.0 V, or 90 W/cm$^2$ at this current, so the temperature of use matters.

In the off state the layer depletes fully at $V_r=NW^2/(2\epsilon)=3.55$ kV, where $\epsilon$ is the permittivity, taken as 10 times the vacuum value (9.7 would give 3.66 kV). At 15 kV a buffer must therefore stop the field at the collector. The mean field is $15\ \text{kV}/W$, and the doping adds $V_r/W$ at the emitter-side junction, so the peak is $(15+3.55)\ \text{kV}/140\ \text{µm}\approx1.3$ MV/cm. This lies below a rough critical field of 1.7 MV/cm, before any field crowding at the device edge. That figure refers to a diode and does not by itself guarantee blocking. The blocking IGBT is an open-base p-n-p structure: holes injected from the collector multiply on their way across the layer, and the current runs away when the p-n-p current gain times this multiplication reaches one. The multiplication at 15 kV depends on the ionization coefficients adopted, from about 1 to about 2.5, so the buffer must also keep the p-n-p gain low. For a tunnelling mass of 0.3 electron masses, a triangular-barrier estimate gives a band-to-band tunnelling factor of roughly $e^{-160}$, so avalanche breakdown is the nearer limit in this estimate. The numerical output lists the remaining intermediate values.

## Computed values

```
W 140 um; doping 2.0e+14 cm^-3; T 300 K
mobility n, p: 900, 110 cm2/Vs; b 8.1818
lifetime 5.0 us; J 30 A/cm2; J/q 1.8725e+20 cm^-2 s^-1
h 3.0e-14 cm4/s; s 500 cm/s; kT 0.02585 eV
D 5.0680 cm2/s; L 50.339 um; W/L 2.7811
kappa 1006.78 cm/s; g 1514.54 cm/s
quadratic: linear coefficient 1004.18 cm/s
quadratic: source 1.6854e+20 cm^-2 s^-1
collector density pC 6.0063e+16 cm^-3
emitter density pE 1.8432e+16 cm^-3; pE/pC 0.3069
1/cosh(W/L) 0.1235; exp(-W/L) 0.0620
p at 35 um: 3.1345e+16 cm^-3
p at 70 um: 1.8400e+16 cm^-3
p at 105 um: 1.4714e+16 cm^-3
minimum 1.4714e+16 cm^-3 at 104.93 um
hole share at collector 0.4220; at emitter 0.0492
electron share at emitter 0.9508
threshold hole share 1/(1+b) 0.1089
stored carriers 3.4902e+14 cm^-2; charge 55.92 uC/cm2
recombination current 11.184 A/cm2
voltage: ohmic 0.12493 V; Dember 0.02389 V
plasma voltage 0.14882 V; solver 0.14882 V
electron quasi-Fermi drop 0.11828 V
unmodulated layer voltage 14.56 V
device voltage without channel, contacts 3.016 V
dissipated power 90.5 W/cm2
largest relative profile difference 6.0e-12
strong extraction: s 5000 cm/s; pC 5.9687e+16 cm^-3
strong extraction: pE 4.6336e+15 cm^-3; V 0.26998 V
strong extraction: emitter hole share 0.1237
doping: largest profile change 0.78 %
doping: V 0.14807 V; error ratio N to N/2 1.996
space charge / plasma density, largest 5.5e-07
largest plasma field 13.22 V/cm
rough B 1.0e-12 cm3/s; Auger C 5.0e-31 cm6/s
with B, C: pC 5.8750e+16, pE 1.7461e+16 cm^-3
with B, C: minimum 1.3432e+16 cm^-3; V 0.16023 V
friction: rough p*mu_eh 2.0e+20 /(V cm s); adds 0.01311 V
degeneracy correction to D/mu 0.125 %
mu_n lower by factor 1.2: pC 5.9474e+16 cm^-3
mu_n lower by factor 1.2: V 0.16182 V
450 K factors: mobility 0.394, lifetime 1.992
450 K: pC 6.6368e+16, pE 2.4678e+16 cm^-3
450 K: L 54.59 um; V 0.27717 V
cell pitch 10 um; ripple decay 1.59 um
off-state 15 kV; reach-through 3.55 kV
peak field 1.325; rough critical 1.7 MV/cm
tunnelling: gap 3.2 eV, mass 0.3 m_e, WKB exponent 162
```
